Ballistic conductance limit of a contact to a parabolic band

When a contact resistivity has been calculated for a doped semiconductor, one must decide whether a better interface could still lower it appreciably, or whether the number of electron states in the semiconductor already sets the scale. The comparison needs the conductance of a perfectly transmitting contact, and a second choice follows at once: at the given carrier density, may the formula for a degenerate electron gas be used, or the one for a dilute gas, or neither? Both choices rest on a single expression that covers the whole range of filling.

Consider one isotropic parabolic band with two spin states,

E = ħ²k²/(2m),

where E is measured from the band edge Ec. A wide planar contact, with its normal along z, lies between two reservoirs at the same temperature T. Every electron that reaches the contact is transmitted, and none is scattered on the way. "Wide" means that the transverse wavevector kt = (kx, ky) may be treated as continuous. The chemical potential μ is also measured from Ec, and the reduced Fermi energy is η = μ/(kT). In the product kT, k is Boltzmann's constant; elsewhere k is a wavevector. The elementary charge e is positive, and currents are given as magnitudes, so that electrons flow from the higher chemical potential to the lower. The result to be derived is

G/A = [e² m kT/(2π²ħ³)] ln(1 + e^η).

One reservoir sends through unit area the current density

J(μ) = 2e ∫_{kz>0} d³k/(2π)³ (ħkz/m) f(E),  f(E) = 1/[1 + e^((E−μ)/kT)].

The factor 2 counts the spins, and ħkz/m is the velocity along the normal. A voltage V places the two chemical potentials at μ ± eV/2. The opposing currents subtract:

J_net = J(μ + eV/2) − J(μ − eV/2) = eV dJ/dμ + (eV)³/24 · d³J/dμ³ + …

Even powers of V cancel in the difference. The conductance per area is the coefficient of V in the first term, G/A = e dJ/dμ.

To evaluate J, hold kt fixed and replace kz by the total energy. Since E = ħ²kt²/(2m) + ħ²kz²/(2m), we have dE = (ħ²kz/m) dkz, and therefore

(ħkz/m) dkz/(2π) = dE/(2πħ) = dE/h.

The velocity has cancelled against the one-dimensional density of states. A fast electron carries more current, but its states are spaced more widely in energy by the same factor. With the transverse energy Et = ħ²kt²/(2m),

J(μ) = (2e/h) ∫ d²kt/(2π)² ∫_{Et}^∞ f(E) dE.

Because f depends on E − μ alone, ∂f/∂μ = −∂f/∂E. Hence

G/A = (2e²/h) ∫ d²kt/(2π)² ∫_{Et}^∞ (−∂f/∂E) dE.

Now do the kt integral first. At a given energy E, the condition Et < E selects a disc of radius k = √(2mE)/ħ and area πk². The number of transverse modes per area and per spin is

M(E)/A = πk²/(2π)² = k²/(4π) = mE/(2πħ²).

This count can be checked by listing modes. In a periodic square of side 1 µm, with m equal to 0.20 free-electron masses and E = 0.4 eV, there are 167085 of them; the formula gives 167092.6.

Inserting M/A, and writing 2e²/h = e²/(πħ), gives

G/A = [e² m/(2π²ħ³)] ∫₀^∞ E (−∂f/∂E) dE.

Integrate by parts. The boundary term −E f vanishes at E = 0 because of the factor E, and at infinity because f decays exponentially. What remains is ∫₀^∞ f dE. With x = E/(kT),

1/(1 + e^(x−η)) = e^(η−x)/(1 + e^(η−x)) = −d/dx ln(1 + e^(η−x)),

so that

∫₀^∞ f dE = kT [ln(1 + e^η) − ln 1] = kT ln(1 + e^η).

This proves the stated formula.

The derivation also shows how small the voltage must be. Since dJ/dμ is proportional to ln(1 + e^η), its second derivative with respect to η is p(1 − p), with p = 1/(1 + e^(−η)). The cubic term, relative to the linear one, is therefore

(eV/kT)²/24 · p(1 − p)/ln(1 + e^η).

The last fraction is less than 1, because ln(1 + y) > y/(1 + y) for y = e^η > 0. A direct integration over kz and the magnitude of kt of the two opposing currents, with eV = 0.01 kT, was compared with the formula at 150, 300 and 600 K and at η = −4, 0, 5 and 15. The largest relative difference was 4.1×10⁻⁶. The cubic term accounts for it: at η = −4 it amounts to 4.1×10⁻⁶.

The statement that G/A is proportional to T ln(1 + e^η) describes its joint dependence on T and η. The conductance is linear in T if η is held fixed. In a doped layer it is more often the carrier density that is fixed, and η then changes with temperature. The two limits show how different the outcome can be.

For a degenerate gas, take the factor e^η out of the logarithm:

ln(1 + e^η) = ln[e^η (1 + e^(−η))] = η + ln(1 + e^(−η)).

For η ≫ 1 the last term is exponentially small. Since kTη = μ, the temperature drops out:

G/A → e² m μ/(2π²ħ³).

At zero temperature μ equals the Fermi energy EF = ħ²kF²/(2m), and

G/A = e² kF²/(4π²ħ) = (2e²/h) kF²/(4π).

This is the Sharvin conductance: one quantum 2e²/h for each transverse mode inside the Fermi disc. The mass has disappeared, and the density fixes the result through kF = (3π²n)^(1/3).

At fixed density there is a small thermal correction, because μ moves. A sphere of radius k in wavevector space holds k³/(3π²) electrons per volume, so n = ∫ (k³/3π²)(−∂f/∂E) dE, with k³ proportional to E^(3/2). The weight −∂f/∂E is symmetric about μ, and its second moment is (kT)² times

∫ y² e^y/(1 + e^y)² dy = 2 Σ_j (−1)^(j+1) j · 2/j³ = 4 · π²/12 = π²/3,

where y runs over the whole real line, the integrand has been expanded in powers of e^(−y) for y > 0, and j = 1, 2, 3, … Expanding E^(3/2) to second order about μ then gives

EF^(3/2) = μ^(3/2) + ½ · ¾ μ^(−1/2) · π²(kT)²/3 = μ^(3/2) [1 + (π²/8)(kT/μ)²].

Raise this to the power 2/3 and solve for μ. To this order kT/μ may be replaced by kT/EF in the correction, and

(G/A)/(G/A)_Sharvin = μ/EF = 1 − (π²/12)(kT/EF)².

A numerical evaluation at η = 25 gives the coefficient 0.8244, against π²/12 = 0.8225. The relative difference, 0.2 percent, is of the order of (kT/EF)² ≈ 0.0016, which is the size expected of the next term in the expansion.

For a dilute gas, η ≪ −1, the logarithm becomes ln(1 + e^η) = e^η − e^(2η)/2 + … The occupation is f ≈ e^η e^(−E/kT), and the density is a product of three Gaussian integrals. Each of them is

∫ dkx/(2π) e^(−ħ²kx²/(2mkT)) = [mkT/(2πħ²)]^(1/2),

so that n = 2[mkT/(2πħ²)]^(3/2) e^η. Eliminating e^η from the leading term gives

G/A = [e² m kT/(2π²ħ³)] · (n/2) (2πħ²)^(3/2)/(mkT)^(3/2) = e² n/√(2πmkT).

The powers of ħ cancel, as they should for a classical gas. The result can be read as e · (e/kT) · n√(kT/(2πm)): the last factor is the one-way thermal flux of particles, and a voltage V changes its balance by the fraction eV/kT. At fixed density this conductance falls as T^(−1/2), although at fixed η it rises as T.

The first correction at fixed density follows from the next term of the occupation, −e^(2η) e^(−2E/kT). Its Gaussian integrals are smaller by 2^(−3/2), so n is proportional to e^η − 2^(−3/2) e^(2η). Dividing the two series gives

(G/A)/(G/A)_classical = 1 − (1/2 − 2^(−3/2)) e^η = 1 − 0.146 e^η.

If η rather than n is known, each limit is useful quite close to the crossover. At η = −4 the factor e^η is 0.01832 and the full logarithm is 0.01815, so the dilute form is too high by 0.9 percent. At η = 4 the logarithm is 4.01815, and the degenerate form is too low by 0.5 percent. At η = 0 the value is 0.69315, whereas the two forms give 1 and 0.

For a worked case take n-type GaN at 300 K with m = 0.20 free-electron masses and n = 10²⁰ cm⁻³, both rough values for a very heavily doped contact layer. The Fermi wavevector is kF = 1.436 nm⁻¹, which gives a mode density kF²/(4π) = 0.1641 nm⁻² per spin. With 2e²/h = 7.748×10⁻⁵ S and 1 nm⁻² = 10¹⁴ cm⁻², the Sharvin value is

7.748×10⁻⁵ S × 0.1641×10¹⁴ cm⁻² = 1.271×10⁹ S/cm².

The full formula needs η. The zero-temperature Fermi energy is 0.3928 eV; at 300 K, solving the density integral gives μ = 0.3914 eV and η = 15.14. The prefactor e²mkT/(2π²ħ³) is 8.367×10⁷ S/cm², and the logarithm equals η to the digits shown, so

G/A = 8.367×10⁷ × 15.14 S/cm² = 1.267×10⁹ S/cm².

The ratio to the Sharvin value is 0.9964. The thermal correction predicts the same: kT/EF = 0.02585/0.3928 = 0.0658, and 1 − 0.8225 × 0.0658² = 0.9964. The inverse of G/A is the resistance times area between the two reservoirs of this model, 7.9×10⁻¹⁰ Ω cm², or 7.9×10⁻¹⁴ Ω m². It sets the scale of the lowest possible contact resistivity, but it is not a strict bound on a measured one. If a long scattering layer lies between two ideal contacts and its bulk resistance is subtracted, the remainder is shared by both contacts, and each accounts for roughly half of this value.

With mass and temperature held fixed, the density decides which limit may be used. At 10¹⁷ cm⁻³, η is −3.10 and the classical formula is good: the ratio of the full result to it is 0.9935, and 1 − 0.146 e^η gives 0.993. At 10¹⁸ cm⁻³ the classical formula is 6 percent above the full result, and the Sharvin formula 68 percent above it. At 10¹⁹ cm⁻³ the order is reversed: the Sharvin formula is 8 percent too high and the classical one 47 percent. Between these two densities the logarithm is needed if errors of several percent matter. Heating from 300 to 600 K at fixed density multiplies the conductance by 0.710 at 10¹⁷ cm⁻³, close to 2^(−1/2) = 0.707, and by 0.989 at 10²⁰ cm⁻³. In neither case does it double.

A real metal contact to GaN departs from the model chiefly because a depletion barrier reflects most electrons. To include it, let D(Ez) be the transmission at longitudinal energy Ez = E − Et. The transverse modes have the density m dEt/(2πħ²), and exchanging the order of integration gives

G/A = [e² m/(2π²ħ³)] ∫₀^∞ dEz D(Ez) ∫_{Ez}^∞ (−∂f/∂E) dE = [e² m/(2π²ħ³)] ∫₀^∞ D(Ez) f(Ez) dEz.

For D = 1 the earlier result returns. A change of D with voltage does not enter at linear order, since it multiplies a difference that is already proportional to V.

Take a barrier top 0.6 eV above μ and a relative permittivity of 9.5, again rough values. With a fully depleted layer of width W, the potential is U = Vb(1 − x/W)², where Vb = 0.6 eV + μ = 0.991 eV and W = √(2εVb/(e²n)) = 3.23 nm; ε is the permittivity and n also stands for the donor density. The field at the interface, 2Vb/(eW), is about 6 MV/cm, above the bulk breakdown field of GaN (roughly 3 MV/cm); avalanche does not occur, because the whole drop of about 1 eV is well below the gap. In the WKB approximation D = e^(−S), with S = (2/ħ) ∫ √(2m(U − Ez)) dx over the forbidden region. Substituting u = 1 − x/W, and using W√(2m)/ħ = √Vb/E00 with E00 = (eħ/2)√(n/(mε)), gives

S = (2√Vb/E00) ∫ √(Vb u² − Ez) du, from u = √(Ez/Vb) to 1.

The integral is elementary:

S = {√(Vb(Vb − Ez)) − Ez ln[(√Vb + √(Vb − Ez))/√Ez]}/E00.

Here E00 = 0.1347 eV. At Ez = μ the two terms in braces are 0.771 and 0.407 eV, so S = 2.70 and D = 0.067. Electrons travelling obliquely have a smaller Ez and tunnel less well. With D = 1 above the barrier top, the integral over Ez reduces the conductance to 0.020 of its ballistic value, and the contact resistivity becomes about 4×10⁻⁸ Ω cm².

Good ohmic contacts to n-type GaN have resistivities of very roughly 10⁻⁷ to 10⁻⁶ Ω cm², and lower values are possible on very heavily doped layers. The density used here lies at the high end of practical doping. At this density the ballistic floor is some two orders of magnitude or more below that range. The floor rises as the density falls, to about 4×10⁻⁹ Ω cm² at 10¹⁹ cm⁻³ and 3×10⁻⁸ Ω cm² at 10¹⁸ cm⁻³, so a measured value must be compared with the floor at its own doping. Within the model of an abrupt, unreacted interface, the assumption broken most strongly is full transmission: in the estimate above, the barrier alone raises the resistivity fifty-fold. Alloyed contacts, whose barrier and near-surface doping are changed by annealing, need not follow this model. That estimate is itself rough. It leaves out the image force, which lowers and thins the barrier. It assumes full depletion, although electrons remain wherever U lies below μ, which makes the actual barrier thicker. The WKB form also omits the prefactor of the transmission. For these parameters the image force raises the conductance by a factor of roughly two to four, depending on whether the static or the high-frequency permittivity is used. The remaining electrons lower it by a factor of somewhat less than two, and the prefactor, for a metal with a Fermi energy of 7 eV, raises it by about as much. Finally, the donors are treated as a continuous charge, although their mean spacing n^(−1/3) = 2.2 nm is not small compared with W. For these parameters, a lower or thinner barrier is where most of the possible improvement lies.

The other neglected effects are smaller or of a different kind. Without a barrier, an abrupt interface with a free-electron metal of Fermi energy 7 eV still reflects some electrons, because the velocities differ; matching the wave and its flux gives a transmission of 0.905 at normal incidence. It is lower at oblique incidence, and the average over the modes of the Fermi disc is about 0.74. Scattering matters when the semiconductor region is not short. With a rough mobility of 100 cm²/Vs the mean free path is 9.5 nm, and the length whose bulk resistance equals the ballistic one is

L = (conductivity)/(G/A) = 1602 S/cm / (1.267×10⁹ S/cm²) = 1.26×10⁻⁶ cm = 12.6 nm.

A region of that length can no longer be treated as ballistic.

In this example the shape of the band matters less, provided that the density is the quantity held fixed. For a nonparabolic band E(1 + αE) = ħ²k²/(2m), with the two-band estimate α = (1 − 0.20)²/(3.4 eV) = 0.188 eV⁻¹ in which 3.4 eV is the gap, the mode density is still k²/(4π), because the surfaces of constant energy remain spheres. At fixed density the conductance changes by −0.1 percent; at fixed μ it rises by 7.5 percent, since more modes then lie below μ. For an ellipsoidal band with its axis along the normal, the longitudinal mass cancels with the velocity and the disc of modes contains the transverse mass mt, which replaces m in the prefactor. If the density-of-states mass (mt² ml)^(1/3) is held fixed, G/A scales as (mt/ml)^(1/3), where ml is the longitudinal mass. A mass ratio of 1.10 raises it by 3.2 percent. The main values are collected in the numerical output.

Computed results

```
largest relative error, central formula: 4.1e-06
modes counted, 1 um square, 0.4 eV: 167085
modes from formula: 167092.6
fixed-density coefficient, numerical: 0.8244
pi^2/12: 0.8225
eta | ln(1+exp(eta)) | exp(eta)
 -4 | 0.01815 | 0.01832
 -2 | 0.12693 | 0.13534
  0 | 0.69315 | 1.00000
  2 | 2.12693 | 7.38906
  4 | 4.01815 | 54.59815
GaN example
mass: 0.20 m0; temperature: 300 K
carrier density: 1.0e+20 cm^-3
thermal energy kT: 0.02585 eV
Fermi wavevector: 1.4360 nm^-1
zero-temperature Fermi energy: 0.3928 eV
mu - Ec at 300 K: 0.3914 eV
eta: 15.140
prefactor (eta-independent): 8.3673e+07 S/cm^2
modes per area per spin, T=0: 0.1641 nm^-2
conductance quantum 2e^2/h: 7.7481e-05 S
G/A: 1.2668e+09 S/cm^2
Sharvin G/A: 1.2714e+09 S/cm^2
G/Sharvin: 0.99641
limiting contact resistivity: 7.894e-10 ohm cm^2
n (cm^-3) | eta | G/A (S/cm^2) | G/Sharvin | G/classical
1e17 | -3.095 | 3.704e+06 | 0.2913 | 0.9935
1e18 | -0.652 | 3.509e+07 | 0.5947 | 0.9413
1e19 | 2.983 | 2.537e+08 | 0.9262 | 0.6805
1e20 | 15.140 | 1.267e+09 | 0.9964 | 0.3398
G(600 K)/G(300 K) at 1e17 cm^-3: 0.7101
G(600 K)/G(300 K) at 1e20 cm^-3: 0.9889
Neglected effects, GaN at 1e20 cm^-3
barrier above mu: 0.60 eV; eps_r: 9.5
depletion width: 3.23 nm
tunnelling energy E00: 0.1347 eV
WKB transmission at Ez = mu: 0.0670
G with barrier / ballistic G: 0.0200
contact resistivity with barrier: 3.95e-08 ohm cm^2
metal Fermi energy: 7.0 eV
interface transmission, normal incidence: 0.905
mobility: 100 cm^2/Vs
mean free path: 9.45 nm
length of equal bulk resistance: 12.65 nm
gap: 3.4 eV; nonparabolicity: 0.188 1/eV
nonparabolic/parabolic G, fixed density: 0.9989
nonparabolic/parabolic G, fixed mu: 1.0747
mass ratio m_t/m_l: 1.10; G ratio: 1.0323
```
